# Which truncated BSE transition spaces are independent of degenerate-band rotations?: a numerical check

```python
"""Truncated Bethe-Salpeter (BSE) spaces and degenerate bands.

Result under test: the Tamm-Dancoff BSE in a truncated transition space is
independent of the basis chosen inside degenerate levels if every level is kept
whole or dropped whole. One band kept out of a doublet breaks this; a
transition-energy cutoff lying in a spectral gap respects it.

Model: square lattice, orbitals s, px, py on each site; s band filled.
k: dimensionless crystal momentum (times lattice constant A_LAT).
C[k, orbital, band]: Bloch eigenvectors, band 0 valence, 1 and 2 conduction.
keep[k, c]: True where the transition to conduction band c is retained.
chi: static singlet polarizability per cell in e^2 angstrom^2 / eV.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
A_LAT, D_SP = 4.0, 1.0                 # angstrom
E_P, T_S, T_SIG, T_PI = 5.0, -0.10, 0.15, -0.05   # eV
T_DIAG, T_SP = 0.10, 0.20              # eV
W_0, W_1, J_X = 3.0, 0.5, 0.2          # eV
X_ATOM = np.zeros((2, 3, 3))
for axis in range(2):
    X_ATOM[axis, 0, axis + 1] = X_ATOM[axis, axis + 1, 0] = D_SP


def hamiltonian(k):
    cx, cy = np.cos(k).T
    sx, sy = np.sin(k).T
    h = np.zeros((len(k), 3, 3), complex)
    h[:, 0, 0] = 2 * T_S * (cx + cy)
    h[:, 1, 1] = E_P + 2 * T_SIG * cx + 2 * T_PI * cy
    h[:, 2, 2] = E_P + 2 * T_SIG * cy + 2 * T_PI * cx
    h[:, 1, 2] = h[:, 2, 1] = 4 * T_DIAG * sx * sy
    h[:, 0, 1], h[:, 0, 2] = 2j * T_SP * sx, 2j * T_SP * sy
    h[:, 1, 0], h[:, 2, 0] = -2j * T_SP * sx, -2j * T_SP * sy
    return h


def gradient(k):
    cx, cy = np.cos(k).T
    sx, sy = np.sin(k).T
    g = np.zeros((2, len(k), 3, 3), complex)
    g[0, :, 0, 0], g[1, :, 0, 0] = -2 * T_S * sx, -2 * T_S * sy
    g[0, :, 1, 1], g[1, :, 1, 1] = -2 * T_SIG * sx, -2 * T_PI * sy
    g[0, :, 2, 2], g[1, :, 2, 2] = -2 * T_PI * sx, -2 * T_SIG * sy
    g[0, :, 1, 2] = g[0, :, 2, 1] = 4 * T_DIAG * cx * sy
    g[1, :, 1, 2] = g[1, :, 2, 1] = 4 * T_DIAG * sx * cy
    g[0, :, 0, 1], g[1, :, 0, 2] = 2j * T_SP * cx, 2j * T_SP * cy
    g[0, :, 1, 0], g[1, :, 2, 0] = -2j * T_SP * cx, -2j * T_SP * cy
    return g


def bands(n, shift=0.0, kick=None):
    x = 2 * np.pi * (np.arange(n) + shift) / n
    k = np.array([(p, q) for p in x for q in x])
    h = hamiltonian(k)
    if kick is not None:
        h[0] += kick
    e, c = np.linalg.eigh(h)
    return k, e, c


def choose(c, index, angle):
    """Choose the conduction doublet basis at one k by a real rotation."""
    out = c.copy()
    out[index, :, 1] = [0, np.cos(angle), np.sin(angle)]
    out[index, :, 2] = [0, -np.sin(angle), np.cos(angle)]
    return out


def bse(k, e, c, keep):
    nk = len(k)
    ik, ic = np.where(keep)
    con, val = c[ik, :, 1 + ic], c[ik, :, 0]
    gap = e[ik, 1 + ic] - e[ik, 0]
    q = k[ik][:, None, :] - k[ik][None, :, :]
    w = W_0 + 2 * W_1 * np.cos(q).sum(axis=2)
    direct = w * (con.conj() @ con.T) * (val @ val.conj().T) / nk
    rho = con.conj()[:, 1:] * val[:, :1] + con.conj()[:, :1] * val[:, 1:]
    h = np.diag(gap) - direct + 2 * J_X / nk * rho @ rho.conj().T
    hk, grad = hamiltonian(k), gradient(k)
    dip = []
    for a in range(2):
        vel = A_LAT * grad[a] + 1j * (hk @ X_ATOM[a] - X_ATOM[a] @ hk)
        dip.append(np.einsum("ti,tij,tj->t", con.conj(), vel[ik], val)
                   / (1j * gap))
    return h, np.array(dip).T


def polarizability(h, d, nk):
    return (4 / nk * d.conj().T @ np.linalg.solve(h, d)).real


def solve(k, e, c, keep):
    h, d = bse(k, e, c, keep)
    return np.linalg.eigvalsh(h), polarizability(h, d, len(k))


def anisotropy(chi):
    return 2 * (chi[0, 0] - chi[1, 1]) / np.trace(chi)


N = 8
k, e, c = bands(N)
NK, GAM, MPT = N * N, 0, (N // 2) * N + N // 2
deg = np.pi / 180

# Analytic k gradient against finite differences at a generic point.
kg = np.array([[0.37, 1.21]])
for a in range(2):
    dk = np.zeros((1, 2))
    dk[0, a] = 1e-5
    fd = (hamiltonian(kg + dk) - hamiltonian(kg - dk)) / 2e-5
    assert np.allclose(fd, gradient(kg)[a], atol=1e-8)

# Only Gamma and M carry exact conduction doublets on this mesh.
split = e[:, 2] - e[:, 1]
assert set(np.where(split < 1e-10)[0]) == {GAM, MPT}
min_split = np.delete(split, [GAM, MPT]).min()
assert min_split > 1e-3
for index in (GAM, MPT):
    test = choose(c, index, 0.4)[index]
    assert np.allclose(hamiltonian(k[index:index + 1])[0] @ test,
                       test * e[index], atol=1e-12)

# The lower conduction vector has no limit at Gamma.
near = np.linalg.eigh(hamiltonian(np.array([[0.01, 0], [0, 0.01]])))[1]
limit_overlap = abs(np.vdot(near[0, :, 1], near[1, :, 1]))
assert limit_overlap < 1e-3

# Full space; exciton energy checked by a sum in real space.
all_bands = np.ones((NK, 2), bool)
h_full, d_full = bse(k, e, c, all_bands)
assert np.allclose(h_full, h_full.conj().T, atol=1e-12)
e_full, a_full = np.linalg.eigh(h_full)
chi_full = polarizability(h_full, d_full, NK)
ik, ic = np.where(all_bands)
amp = a_full[:, 0]
pair_k = (amp[:, None, None] * c[ik, :, 1 + ic][:, :, None]
          * c[ik, :, 0].conj()[:, None, :])
energy_r = np.sum(abs(amp) ** 2 * (e[ik, 1 + ic] - e[ik, 0]))
for site, w in [((0, 0), W_0), ((1, 0), W_1), ((-1, 0), W_1),
                ((0, 1), W_1), ((0, -1), W_1)]:
    phase = np.exp(-1j * k[ik] @ np.array(site))
    psi = np.einsum("t,tij->ij", phase, pair_k) / N
    energy_r -= w * np.sum(abs(psi) ** 2)
    if site == (0, 0):
        energy_r += 2 * J_X * np.sum(abs(psi[1:, 0] + psi[0, 1:]) ** 2)
assert abs(energy_r - e_full[0]) < 1e-10
assert abs(e_full[1] - e_full[0]) < 1e-10
assert abs(anisotropy(chi_full)) < 1e-10

# Energy cutoff in the widest gap at or above the Gamma transition.
trans = e[:, 1:] - e[:, :1]
levels = np.sort(trans.ravel())
e_gam, e_m = trans[GAM].mean(), trans[MPT].mean()
widths = np.where(levels[:-1] >= e_gam - 1e-9, np.diff(levels), 0)
pos = int(np.argmax(widths))
cutoff, cut_gap = (levels[pos] + levels[pos + 1]) / 2, widths[pos]
assert cut_gap > 1e-3
keep_cut = trans <= cutoff
assert keep_cut[GAM].all() and keep_cut[MPT].all() and not keep_cut.all()
ev_cut, chi_cut = solve(k, e, c, keep_cut)

# Random unitary mixing of both doublets: closed spaces do not notice.
rng = np.random.default_rng(4)
dev_full = dev_cut = 0.0
for trial in range(4):
    mixed = c.copy()
    for index in (GAM, MPT):
        z = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
        mixed[index, :, 1:] = c[index, :, 1:] @ np.linalg.qr(z)[0]
    ev, chi = solve(k, e, mixed, all_bands)
    dev_full = max(dev_full, abs(ev - e_full).max(), abs(chi - chi_full).max())
    ev, chi = solve(k, e, mixed, keep_cut)
    dev_cut = max(dev_cut, abs(ev - ev_cut).max(), abs(chi - chi_cut).max())
assert dev_full < 1e-9 and dev_cut < 1e-9
assert abs(anisotropy(chi_cut)) < 1e-9

# One cut doublet (Gamma): elimination formula from angle 0, tested elsewhere.
one_band = all_bands.copy()
one_band[:, 1] = False
one_cut = one_band.copy()
one_cut[MPT, 1] = True
h0, d0 = bse(k, e, choose(c, GAM, 0.0), one_cut)
rest = np.linalg.solve(h0[1:, 1:], np.column_stack([h0[1:, 0], d0[1:]]))
schur = (h0[0, 0] - h0[0, 1:] @ rest[:, 0]).real
g_eff = d0[0, 0] - h0[0, 1:] @ rest[:, 1]
b_axis = 4 / NK * abs(g_eff) ** 2 / schur
chi_rest = polarizability(h0[1:, 1:], d0[1:], NK)
ev0 = np.linalg.eigvalsh(h0)
one_results = []
for angle in (0, 25, 45, 90):
    ev, chi = solve(k, e, choose(c, GAM, angle * deg), one_cut)
    n_vec = np.array([np.cos(angle * deg), np.sin(angle * deg)])
    assert np.allclose(chi, chi_rest + b_axis * np.outer(n_vec, n_vec),
                       atol=1e-9)
    assert abs(ev - ev0).max() < 1e-9
    one_results.append((angle, ev[0], chi))
assert abs(anisotropy(one_results[0][2])) > 1e-3


# Two cut doublets: energies depend on the relative angle alone.
def two_cut(angle_g, angle_m):
    vec = choose(choose(c, GAM, angle_g * deg), MPT, angle_m * deg)
    return solve(k, e, vec, one_band)


assert np.allclose(two_cut(10, 45)[0], two_cut(62, 97)[0], atol=1e-9)
assert np.allclose(two_cut(0, 35)[0], two_cut(0, 145)[0], atol=1e-9)
two_results = [(phi, *two_cut(0, phi)) for phi in (0, 30, 60, 90)]
spread = two_results[-1][1][0] - two_results[0][1][0]
assert spread > 1e-3
assert min(r[1][0] for r in two_results) > e_full[0]

# Mesh dependence of the spread.
mesh_results = []
for n in (4, 8, 12, 24):
    km, em, cm = bands(n)
    kb = np.zeros((n * n, 2), bool)
    kb[:, 0] = True
    low = []
    for phi in (0, 90):
        vec = choose(choose(cm, 0, 0), (n // 2) * n + n // 2, phi * deg)
        low.append(np.linalg.eigvalsh(bse(km, em, vec, kb)[0])[0])
    mesh_results.append((n, low[0], low[1] - low[0]))
scaled = [n * n * s for n, _, s in mesh_results]
assert abs(scaled[3] / scaled[2] - 1) < 0.15

# With N even, a half-step shift misses the doublets: one band is well defined.
ks, es, cs = bands(N, shift=0.5)
shift_split = (es[:, 2] - es[:, 1]).min()
ev_shift, chi_shift = solve(ks, es, cs, one_band)
assert shift_split > 1e-3
assert abs(ev_shift[1] - ev_shift[0]) < 1e-9
assert abs(anisotropy(chi_shift)) < 1e-9

# Tiny splitting: harmless in a gap, harmful if the cutoff lies inside it.
noise = 1e-8
noise_results = []
for angle in (0, 90):
    n_vec = np.array([0, np.cos(angle * deg), np.sin(angle * deg)])
    p_vec = np.array([0, -np.sin(angle * deg), np.cos(angle * deg)])
    kick = noise * (np.outer(p_vec, p_vec) - np.outer(n_vec, n_vec))
    kn, en, cn = bands(N, kick=kick)
    tn = en[:, 1:] - en[:, :1]
    bad, good = tn <= e_gam, tn <= cutoff
    assert bad[GAM].sum() == 1
    an_bad = anisotropy(solve(kn, en, cn, bad)[1])
    an_good = anisotropy(solve(kn, en, cn, good)[1])
    assert abs(an_good) < 1e-6
    noise_results.append((angle, an_bad, an_good))
assert abs(noise_results[0][1] - noise_results[1][1]) > 1e-3

print(f"Lattice constant {A_LAT:.1f}, s-p dipole length {D_SP:.1f} angstrom")
print(f"p level {E_P:.2f}, s hopping {T_S:.2f} eV (s level is zero)")
print(f"p hopping sigma {T_SIG:.2f}, pi {T_PI:.2f} eV")
print(f"px-py diagonal parameter {T_DIAG:.2f}, s-p hopping {T_SP:.2f} eV")
print(f"Attraction on-site {W_0:.2f}, neighbour {W_1:.2f} eV")
print(f"Intra-atomic exchange {J_X:.2f} eV")
print(f"Main mesh {N} x {N}, full space {2 * NK} transitions")
print(f"Transition energy at Gamma {e_gam:.4f}, at M {e_m:.4f} eV")
print(f"Range of transition energies {levels[0]:.4f} to {levels[-1]:.4f} eV")
print(f"Smallest splitting away from Gamma, M: {min_split:.4f} eV")
print(f"Overlap of lower-band vectors near Gamma, x vs y: {limit_overlap:.1e}")
print(f"FULL: lowest exciton {e_full[0]:.5f} eV = {e_full[0]/HARTREE:.6f} Ha")
print(f"FULL: chi_xx {chi_full[0,0]:.5f}, chi_yy {chi_full[1,1]:.5f} e2 A2/eV")
print(f"FULL: largest change under random mixing {dev_full:.1e} (eV, e2 A2/eV)")
print("ONE CUT (Gamma only): angle deg, E1 eV, chi_xx, chi_yy, chi_xy e2 A2/eV")
for angle, e1, chi in one_results:
    print(f"  {angle:3d} {e1:.5f} {chi[0,0]:.5f} {chi[1,1]:.5f} {chi[0,1]:.5f}")
print(f"  formula: chi_rest {chi_rest[0,0]:.5f}, b {b_axis:.5f} e2 A2/eV")
print("TWO CUTS (one band): relative angle deg, E1 eV, E2 eV, chi_xx, chi_yy")
for phi, ev, chi in two_results:
    print(f"  {phi:3d} {ev[0]:.5f} {ev[1]:.5f} {chi[0,0]:.5f} {chi[1,1]:.5f}")
print(f"  spread of E1 {spread:.5f} eV = {spread / HARTREE:.6f} Ha")
print("MESH: n, E1 at 0 deg eV, spread eV, spread times n^2 eV")
for (n, e1, s), sc in zip(mesh_results, scaled):
    print(f"  {n:3d} {e1:.5f} {s:.6f} {sc:.4f}")
print(f"CUTOFF: {cutoff:.4f} eV in a gap of {cut_gap:.4f} eV")
print(f"CUTOFF: {keep_cut.sum()} transitions kept, E1 {ev_cut[0]:.5f} eV")
print(f"CUTOFF: chi_xx {chi_cut[0,0]:.5f}, chi_yy {chi_cut[1,1]:.5f} e2 A2/eV")
print(f"CUTOFF: largest change under mixing {dev_cut:.1e} (eV, e2 A2/eV)")
print(f"SHIFTED mesh, one band: smallest splitting {shift_split:.4f} eV")
print(f"SHIFTED mesh, one band: E1 {ev_shift[0]:.5f}, E2 {ev_shift[1]:.5f} eV")
print(f"NOISE: Gamma doublet split by {2 * noise:.0e} eV")
print("NOISE: angle deg, (chi_xx-chi_yy)/mean with cutoff inside, in gap")
for angle, bad_value, good_value in noise_results:
    print(f"  {angle:3d} {bad_value:+.5f} {good_value:+.1e}")
print("all good")
```

Printed output:

```
Lattice constant 4.0, s-p dipole length 1.0 angstrom
p level 5.00, s hopping -0.10 eV (s level is zero)
p hopping sigma 0.15, pi -0.05 eV
px-py diagonal parameter 0.10, s-p hopping 0.20 eV
Attraction on-site 3.00, neighbour 0.50 eV
Intra-atomic exchange 0.20 eV
Main mesh 8 x 8, full space 128 transitions
Transition energy at Gamma 5.6000, at M 4.4000 eV
Range of transition energies 4.4000 to 5.6809 eV
Smallest splitting away from Gamma, M: 0.1025 eV
Overlap of lower-band vectors near Gamma, x vs y: 5.1e-07
FULL: lowest exciton 2.38711 eV = 0.087725 Ha
FULL: chi_xx 1.74157, chi_yy 1.74157 e2 A2/eV
FULL: largest change under random mixing 1.5e-14 (eV, e2 A2/eV)
ONE CUT (Gamma only): angle deg, E1 eV, chi_xx, chi_yy, chi_xy e2 A2/eV
    0 3.25861 0.78932 0.77528 0.00000
   25 3.25861 0.78681 0.77779 0.00537
   45 3.25861 0.78230 0.78230 0.00702
   90 3.25861 0.77528 0.78932 0.00000
  formula: chi_rest 0.77528, b 0.01403 e2 A2/eV
TWO CUTS (one band): relative angle deg, E1 eV, E2 eV, chi_xx, chi_yy
    0 3.25861 3.32920 0.78932 0.72823
   30 3.26203 3.32551 0.77749 0.74000
   60 3.27045 3.31657 0.75385 0.76352
   90 3.27623 3.31053 0.74202 0.77528
  spread of E1 0.01761 eV = 0.000647 Ha
MESH: n, E1 at 0 deg eV, spread eV, spread times n^2 eV
    4 3.13111 0.064589 1.0334
    8 3.25861 0.017615 1.1273
   12 3.28040 0.007955 1.1455
   24 3.29295 0.002008 1.1567
CUTOFF: 5.6450 eV in a gap of 0.0717 eV
CUTOFF: 124 transitions kept, E1 2.44206 eV
CUTOFF: chi_xx 1.66982, chi_yy 1.66982 e2 A2/eV
CUTOFF: largest change under mixing 1.4e-14 (eV, e2 A2/eV)
SHIFTED mesh, one band: smallest splitting 0.1255 eV
SHIFTED mesh, one band: E1 3.29913, E2 3.29913 eV
NOISE: Gamma doublet split by 2e-08 eV
NOISE: angle deg, (chi_xx-chi_yy)/mean with cutoff inside, in gap
    0 +0.01754 +1.2e-10
   90 -0.01754 -1.2e-10
all good
```
